# Appendix A. Two-bias inversion of the sinusoidal overlay signal

In diffraction-based overlay metrology, the displacement between two stacked gratings is inferred from the difference between the powers in the two first diffraction orders. In the model defined below, this difference is a sine of the displacement multiplied by a factor that depends on the stack. Two targets with known, opposite offsets supply two equations, from which the displacement and the factor both follow in closed form.

## A.1 Premises and conventions

The gratings have the same pitch $P$. Their lines run along $y$, they repeat along $x$, and $q=2\pi/P$ is the grating wavenumber. The origin of $x$ lies at the centre of a line of the bottom grating. The top grating has a line centre at $x=s$, so a positive shift $s$ moves it toward $+x$. Fields carry the time factor $e^{-i\omega t}$, and diffraction order $m$ has the lateral dependence $e^{imqx}$. Order $+1$ therefore travels toward $+x$.

The derivation rests on five premises.

1. **Illumination.** A monochromatic plane wave of unit amplitude and wavelength $\lambda<P$ arrives at normal incidence from a medium of refractive index 1. Its electric field lies along the lines and is treated as a scalar. The gratings are treated as infinitely extended.
2. **Additivity.** The reflected field in a plane above the stack is the sum of two contributions, one from each grating. Each moves rigidly with its own grating, and its shape is independent of $s$.
3. **Symmetry.** Each contribution is an even function about the line centre of its own grating. The two first orders are detected with equal sensitivity.
4. **Two biased pads.** The target has two pads that share the same stack, the same illumination and the same unknown overlay $\mathrm{OV}$. The designed offsets are $+d$ and $-d$, so the shifts are $s=\mathrm{OV}+d$ and $s=\mathrm{OV}-d$.
5. **Non-degeneracy.** The bias satisfies $0<d<P/4$, and the signal amplitude $K$ defined in Eq. (A5) is not zero.

Overlay and bias enter through the phases

$$
\theta=\frac{2\pi\,\mathrm{OV}}{P},\qquad \delta=\frac{2\pi d}{P}. \tag{A1}
$$

Premise 5 places $\delta$ between $0$ and $\pi/2$, so that $\sin\delta$ and $\cos\delta$ are both positive.

## A.2 The asymmetry of one pad

By premise 2 the reflected field is $E(x)=f_{\mathrm b}(x)+f_{\mathrm t}(x-s)$, where the bottom and top contributions $f_{\mathrm b}$ and $f_{\mathrm t}$ have period $P$. Let $b_m$ and $t_m$ be their Fourier coefficients. The amplitude of order $m$ is

$$
c_m=\frac1P\int_{-P/2}^{P/2}E(x)\,e^{-imqx}\,dx=b_m+t_m\,e^{-imqs}. \tag{A2}
$$

The second equality follows from substituting $x'=x-s$ in the top contribution. The substitution produces the factor $e^{-imqs}$ and displaces the interval of integration, which leaves the integral of a periodic function over one period unchanged.

By premise 3 both functions are even, and replacing $x$ by $-x$ in their Fourier integrals gives $b_{-1}=b_1$ and $t_{-1}=t_1$. Write $b_1=b\,e^{i\varphi_{\mathrm b}}$ and $t_1=t\,e^{i\varphi_{\mathrm t}}$ with non-negative moduli $b$ and $t$, and define the relative phase $\varphi=\varphi_{\mathrm t}-\varphi_{\mathrm b}$. Then

$$
c_{\pm1}=e^{i\varphi_{\mathrm b}}\left[b+t\,e^{i(\varphi\mp qs)}\right]. \tag{A3}
$$

The two orders have lateral wavenumbers $\pm q$ and total wavenumber $2\pi/\lambda$. They leave on opposite sides of the normal at the angle $\beta$ given by $\sin\beta=\lambda/P$, which is real because $\lambda<P$. The power that a plane wave carries through a plane parallel to the wafer is proportional to its squared amplitude times the cosine of its angle to the normal. The diffraction efficiencies, meaning the fractions of the incident power in the two orders, are therefore

$$
I_{\pm1}=|c_{\pm1}|^2\cos\beta=\left[b^2+t^2+2bt\cos(\varphi\mp qs)\right]\cos\beta. \tag{A4}
$$

Define the asymmetry as $A=I_{+1}-I_{-1}$. The terms $b^2+t^2$ cancel in the difference, and $\cos(\varphi-qs)-\cos(\varphi+qs)=2\sin\varphi\,\sin qs$. Hence

$$
A(s)=K\sin\frac{2\pi s}{P},\qquad K=4bt\cos\beta\,\sin\varphi. \tag{A5}
$$

The amplitude $K$ is independent of $s$ and has the sign of $\sin\varphi$. The requirement $K\neq0$ means that both gratings contribute to the first orders and that their relative phase is not a multiple of $\pi$.

## A.3 Inversion of the two readings

By premise 4 the two pads have the same $K$. Their asymmetries, labelled by the sign of the bias, are

$$
A_+=K\sin(\theta+\delta),\qquad A_-=K\sin(\theta-\delta). \tag{A6}
$$

The rest of the inversion uses Eq. (A6) and premise 5, so it applies to any pair of signals of this form.

The equations are nonlinear in $\theta$, but they become linear in the variables $u=K\sin\theta$ and $v=K\cos\theta$. The addition theorem for the sine gives

$$
\begin{pmatrix}A_+\\A_-\end{pmatrix}
=\begin{pmatrix}\cos\delta&\sin\delta\\\cos\delta&-\sin\delta\end{pmatrix}
\begin{pmatrix}u\\v\end{pmatrix}. \tag{A7}
$$

The determinant of the matrix is $-\sin2\delta$, which is nonzero by premise 5. Adding and subtracting the two rows gives the unique solution

$$
u=K\sin\theta=\frac{A_++A_-}{2\cos\delta},\qquad
v=K\cos\theta=\frac{A_+-A_-}{2\sin\delta}. \tag{A8}
$$

Now let $|\mathrm{OV}|<P/4$, that is, $|\theta|<\pi/2$. Then $\cos\theta>0$, and because $K\neq0$, neither $v$ nor $A_+-A_-$ vanishes. Dividing $u$ by $v$ is thus permitted, and it removes $K$:

$$
\tan\theta=\tan\delta\;\frac{A_++A_-}{A_+-A_-}. \tag{A9}
$$

The tangent maps the interval $(-\pi/2,\pi/2)$ one-to-one onto the real line, and its inverse there is the principal branch of the arctangent. Applying this inverse and restoring the lengths with Eq. (A1) gives the result:

$$
\boxed{\;\mathrm{OV}=\frac{P}{2\pi}\arctan\!\left[\tan\!\left(\frac{2\pi d}{P}\right)\frac{A_++A_-}{A_+-A_-}\right]\;} \tag{A10}
$$

It holds for $K\neq0$, $0<d<P/4$ and $|\mathrm{OV}|<P/4$. No expansion in $\theta$ or $\delta$ has been made, so it is the exact inverse of Eq. (A6) on this range. The quantities $b$, $t$, $\varphi$ and $\lambda$ have dropped out with $K$, and a detector gain common to both readings cancels in the same ratio.

The amplitude follows from the same data. Equation (A8) gives $K^2=u^2+v^2$. Since $\cos\theta$ and $\sin\delta$ are positive, $K$ has the sign of $A_+-A_-$, and therefore

$$
K=\operatorname{sgn}(A_+-A_-)\sqrt{\frac{(A_++A_-)^2}{4\cos^2\delta}+\frac{(A_+-A_-)^2}{4\sin^2\delta}}. \tag{A11}
$$

## A.4 Uniqueness and range

Suppose that two pairs $(K,\theta)$ and $(K',\theta')$ produce the same readings. Because Eq. (A7) is invertible, they have the same $u$ and $v$, and hence $K'=\pm K$. With the upper sign, the two phases have equal sines and equal cosines and differ by an even multiple of $\pi$. With the lower sign, both functions are reversed and the phases differ by an odd multiple of $\pi$. The complete set of solutions is therefore

$$
K'=(-1)^nK,\qquad \mathrm{OV}'=\mathrm{OV}+\frac{nP}{2},\qquad n\ \text{an integer}. \tag{A12}
$$

When the sign of $K$ is unknown, the readings thus determine the overlay modulo $P/2$, and Eq. (A10) returns the member of this set that lies between $-P/4$ and $P/4$. Any interval longer than $P/2$ contains two overlays that the readings cannot distinguish. At the end points $\mathrm{OV}=\pm P/4$, the denominator $A_+-A_-$ vanishes, and the two end points give identical readings for opposite signs of $K$.

If the sign of $K$ is known independently, the odd values of $n$ are excluded. Since $v+iu=Ke^{i\theta}$, the phase is then $\theta=\arg[(v+iu)\operatorname{sgn}K]$, which fixes the overlay within the full period $-P/2<\mathrm{OV}\le P/2$.

The limits on the bias are the zeros of the determinant. At $d=0$ the readings are $A_+=A_-=K\sin\theta$, and at $d=P/4$ they are $A_+=-A_-=K\cos\theta$. In each case the second reading repeats the information in the first, leaving one equation for two unknowns.

## A.5 Relation to the linear estimate

Replacing each sine in Eq. (A6) by its argument gives readings $Kq(\mathrm{OV}\pm d)$. Solving these for the overlay defines the linear estimate

$$
\mathrm{OV}_{\mathrm{lin}}=d\,\frac{A_++A_-}{A_+-A_-}=d\,\frac{\tan\theta}{\tan\delta}, \tag{A13}
$$

where the second form inserts the sinusoidal readings through Eq. (A9). For nonzero overlay, $d/\mathrm{OV}=\delta/\theta$, so that

$$
\frac{\mathrm{OV}_{\mathrm{lin}}}{\mathrm{OV}}=\frac{g(\theta)}{g(\delta)},\qquad g(z)=\frac{\tan z}{z}. \tag{A14}
$$

The function $g$ is even. Its derivative, $g'(z)=(2z-\sin2z)/(2z^2\cos^2z)$, is positive on $0<z<\pi/2$ because $\sin2z<2z$. The linear estimate therefore understates the magnitude of the overlay for $0<|\mathrm{OV}|<d$ and overstates it for $d<|\mathrm{OV}|<P/4$. It agrees with Eq. (A10) at $\mathrm{OV}=0$ and $\mathrm{OV}=\pm d$.

As the overlay tends to zero, the ratio in Eq. (A14) tends to $\delta/\tan\delta$, which is less than 1. A finite bias thus leaves a scale error in the linear estimate however small the overlay is. When both phases are small, $g(z)=1+z^2/3+O(z^4)$ gives the leading term of the error:

$$
\mathrm{OV}_{\mathrm{lin}}-\mathrm{OV}\simeq\frac{4\pi^2}{3P^2}\,\mathrm{OV}\left(\mathrm{OV}^2-d^2\right). \tag{A15}
$$

## A.6 Propagation of reading errors

Differentiating $\theta=\arctan(u/v)$ gives $\mathrm d\theta=(\cos\theta\,\mathrm du-\sin\theta\,\mathrm dv)/K$. With $u$ and $v$ from Eq. (A8),

$$
\frac{\partial\theta}{\partial A_\pm}=\frac{1}{2K}\left(\frac{\cos\theta}{\cos\delta}\mp\frac{\sin\theta}{\sin\delta}\right). \tag{A16}
$$

Let the two readings carry uncorrelated errors of zero mean and equal standard deviation $\sigma_A$. To first order in these errors, the variance of $\theta$ is $\sigma_A^2$ times the sum of the squares of the two derivatives. The cross terms cancel in this sum, and the standard deviation of the overlay is

$$
\sigma_{\mathrm{OV}}=\frac{P}{2\pi}\,\frac{\sigma_A}{\sqrt2\,|K|}\sqrt{\frac{\cos^2\theta}{\cos^2\delta}+\frac{\sin^2\theta}{\sin^2\delta}}. \tag{A17}
$$

The amplitude $K$, which cancels from the overlay itself, therefore sets its precision. Completing the square turns the expression under the root into

$$
1+|\sin2\theta|+\left(\cos\theta\tan\delta-|\sin\theta|\cot\delta\right)^2. \tag{A18}
$$

For a given nonzero overlay, and with $\sigma_A$ independent of the bias, the uncertainty is smallest when the bracket vanishes, that is, when $\tan^2\delta=|\tan\theta|$.

## A.7 Numerical illustration

Consider a model target of pitch $P$ = 1000 nm with biases of magnitude $d$ = 100 nm, read in the near infrared at $\lambda$ = 850 nm. The first orders leave at $\beta$ = 58.2°. The stack is described by the assumed parameters $t$ = 0.2, $b$ = 0.1 and $\varphi$ = 1 rad, so the results below belong to this model. Equation (A5) gives $K$ = 3.546 % of the incident power.

For an overlay of 20 nm, Eq. (A4) gives the following efficiencies and asymmetries, in percent of the incident power.

| Pad | Shift $s$ (nm) | $I_{+1}$ (%) | $I_{-1}$ (%) | Asymmetry (%) |
|---|---|---|---|---|
| Bias $+d$ | 120 | 4.6776 | 2.2501 | 2.4275 |
| Bias $-d$ | -80 | 2.7774 | 4.4858 | -1.7084 |

The inversion starts from the last column. The ratio of the sum of the asymmetries to their difference is 0.17388. The bias phase is $\delta$ = 0.62832 rad, with $\tan\delta$ = 0.72654, so Eq. (A9) gives $\tan\theta$ = 0.12633 and $\theta$ = 0.12566 rad. Equation (A10) returns $\mathrm{OV}$ = 20.00 nm and Eq. (A11) returns $K$ = 3.546 %, reproducing the values that generated the readings. By Eq. (A12), an overlay of -480 nm with the opposite sign of $K$ would give the same asymmetries. It is excluded by the requirement that $|\mathrm{OV}|$ be less than 250 nm.

The linear estimate (A13) gives 17.39 nm from the same readings, below the true overlay as required for $0<\mathrm{OV}<d$. Its error is -2.61 nm, of which the leading term (A15) accounts for -2.53 nm.

With an assumed reading noise of $\sigma_A$ = 0.010 % of the incident power, Eq. (A17) gives $\sigma_{\mathrm{OV}}$ = 0.395 nm. The bias that minimises the uncertainty at this overlay is 54.4 nm, for which it would be 0.355 nm. At the chosen bias of 100 nm, the systematic error of the linear estimate, which Eq. (A10) removes, is 6.6 times the standard deviation $\sigma_{\mathrm{OV}}$.